# The linear-parabolic law for etching sacrificial oxide in a channel

An etch time extrapolated from the initial rate can leave a buried channel only partly open. Take an oxide-filled channel whose front starts at 13.65 µm/min in HF. At that rate 400 µm would take 29.3 min. In the model treated below it takes 58.6 min, because HF must diffuse through the part already opened, and this path lengthens as the etch proceeds. Pure diffusion control is no safe substitute: it leaves out the finite speed of the surface reaction. A law that covers both regimes must hold both resistances.

## Setting and assumptions

A straight channel of constant cross-section is filled with oxide and opens to an HF bath at \(x=0\). At time \(t\) the oxide has been removed up to \(x=\delta(t)\), with \(\delta(0)=0\). The HF concentration in the liquid is \(C(x,t)\), and \(C_s\) is its value at the oxide front. The assumptions are these.

1. The side walls are inert, the front is flat, and concentration varies along \(x\) alone. The channel is narrow enough to suppress circulation of the liquid.
2. The mouth is held at the bath concentration \(C_b\).
3. The surface consumes HF at the rate \(kC_s\) per unit area. The constant \(k\) is a velocity.
4. The diffusivity \(D\) and \(k\) are constant, the temperature is uniform, and products hinder neither transport nor reaction.

Let \(N\) be the amount of HF consumed per unit volume of oxide. For

\[
\mathrm{SiO_2+6HF\rightarrow H_2SiF_6+2H_2O},
\]

\(N\) is six times the molar density of the oxide. Define

\[
\varepsilon=\frac{C_b}{N},\qquad A=\frac{2D}{k},\qquad B=\frac{2DC_b}{N}=2D\varepsilon .
\]

\(A\) is a length and \(B\) a length squared per time.

**Theorem.** (a) If diffusion in the opened channel is quasi-steady, then

\[
\delta^2+A\delta=Bt,\qquad
\delta=\frac A2\left(\sqrt{1+\frac{4Bt}{A^2}}-1\right). \tag{1}
\]

(b) If diffusion is treated in full, with the moving front and with liquid flowing inward at any fixed fraction \(\beta\) of the front speed, \(0\le\beta\le1\), then

\[
\left|Bt-\delta^2-A\delta\right|\le\varepsilon\delta^2. \tag{2}
\]

Part (b) gives a sufficient condition for using part (a): the bath holds much less HF per volume than the oxide consumes, \(\varepsilon\ll1\).

## The quasi-steady law

**Lemma 1 (front balance).** The front moves at \(\delta'=kC_s/N\), where the prime on \(\delta\) means a time derivative.

*Proof.* In a time \(dt\), a front of area \(S\) removes the oxide volume \(S\,d\delta\) and so consumes \(NS\,d\delta\) of HF. The surface reaction consumes \(kC_sS\,dt\). Equating the two and cancelling \(S\) gives the result. ∎

The cancellation of \(S\) is why channel height does not appear in (1).

**Lemma 2 (series resistances).** In quasi-steady diffusion,

\[
\frac{C_s}{C_b}=\frac1{1+k\delta/D},\qquad
J=\frac{C_b}{1/k+\delta/D}, \tag{3}
\]

where \(J\) is the HF flux towards the front.

*Proof.* Quasi-steady means that the profile satisfies \(C_{xx}=0\) at each instant, so \(C\) is linear in \(x\) and \(J=D(C_b-C_s)/\delta\). All HF that arrives reacts, hence \(J=kC_s\). Equating the fluxes and multiplying by \(\delta/D\),

\[
C_b-C_s=\frac{k\delta}{D}C_s,
\]

which gives the first formula. Multiplying it by \(kC_b\) gives \(J=kC_b/(1+k\delta/D)\); division of numerator and denominator by \(k\) gives the second. ∎

The surface resistance \(1/k\) is fixed, while the diffusion resistance \(\delta/D\) grows. They are equal at \(\delta=D/k=A/2\), where the surface concentration has fallen to half the bath value.

*Proof of part (a).* Lemma 1 gives \(N\delta'=J\). With (3),

\[
\left(\frac1k+\frac{\delta}{D}\right)d\delta=\frac{C_b}{N}\,dt .
\]

Integration from zero gives

\[
\frac{\delta}{k}+\frac{\delta^2}{2D}=\frac{C_b}{N}t .
\]

Multiplication by \(2D\) gives \(\delta^2+A\delta=Bt\). Adding \(A^2/4\) to both sides completes the square:

\[
\left(\delta+\frac A2\right)^2=Bt+\frac{A^2}{4}.
\]

Since \(\delta\ge0\), the positive root applies, and it is the second form in (1). ∎

If the channel starts with a recess \(\delta_0\), the same integral taken from \(\delta_0\) gives \(\delta^2+A\delta=Bt+\delta_0^2+A\delta_0\). This presumes that the quasi-steady profile is present from the start. A long recess freshly filled at bath strength etches faster at first, until that profile has formed, which takes a time of order \(\delta_0^2/D\).

**Remark 1 (two limits).** For \(Bt\ll A^2\), use \(\sqrt{1+z}=1+z/2-z^2/8+\dots\) with \(z=4Bt/A^2\):

\[
\delta=\frac{B}{A}t-\frac{B^2t^2}{A^3}+\dots,\qquad \frac BA=\frac{kC_b}{N}.
\]

The leading term is etching at the initial rate. For \(Bt\gg A^2\), the completed square gives

\[
\delta=\sqrt{Bt+\frac{A^2}{4}}-\frac A2\approx\sqrt{Bt}-\frac A2 .
\]

The parabolic estimate \(\sqrt{Bt}\) becomes good in relative terms, but its excess length tends to \(A/2\), not to zero. Both limiting estimates are too long at every finite time, since each drops a positive term from \(\delta^2+A\delta\).

**Remark 2 (reading data).** Differentiating (1) gives \((2\delta+A)\delta'=B\). Multiply by \(t/\delta\) and insert \(Bt=\delta(\delta+A)\):

\[
\frac{d\ln\delta}{d\ln t}=\frac{t\delta'}{\delta}=\frac{A+\delta}{A+2\delta}. \tag{4}
\]

The exponent falls from 1 to 1/2 and equals 2/3 at \(\delta=A\). A power law fitted over a limited range may therefore give an intermediate exponent without any further mechanism. Dividing (1) by \(B\delta\) gives a more useful plot,

\[
\frac t\delta=\frac{\delta}{B}+\frac AB,
\]

a straight line of slope \(1/B\) and intercept \(A/B=N/(kC_b)\).

The intercept need not belong to the surface alone. If a steady layer outside the mouth passes the flux \(m(C_b-C_0)\), where \(C_0\) is the mouth concentration and \(m\) a constant, it adds a resistance \(1/m\) in series. Then \(1/k\) is replaced by \(1/k+1/m\) in the flux \(J\) of (3) and in \(A\), while \(B\) is unchanged. Within the quasi-steady law, length-time data at one stirring condition cannot separate the two; in the full problem the split changes the length only at order \(\varepsilon\).

## What the quasi-steady step neglects

Diffusion along the opened channel takes a time of order \(\delta^2/D\), while the channel grows by its own length in \(\delta/\delta'\). The ratio is \(\delta\delta'/D\). By Lemmas 1 and 2 it equals \(\varepsilon(1-C_s/C_b)\), which is below \(\varepsilon\). This suggests a small error; the next lemma supplies the bound.

Let \(c=C/C_b\) and \(s=c(\delta,t)\). Lemma 1 becomes \(\delta'=\varepsilon ks\). Oxide removal opens new volume. If the dissolved material and liquid fill it in place, there is no flow and \(\beta=0\). If the dissolved oxide adds no volume to the liquid, bath liquid must flow in at the front speed and \(\beta=1\). For an incompressible liquid in a uniform channel the inward speed \(\beta\delta'\) is the same at every \(x\), so

\[
c_t+\beta\delta'c_x=Dc_{xx},\qquad c(0,t)=1. \tag{5}
\]

The flux into the moving front, measured relative to that front, is \(\beta\delta's-Dc_x-\delta's\). It must equal the consumption \(ks\). Therefore

\[
-Dc_x=ks+(1-\beta)\delta's\quad\text{at }x=\delta. \tag{6}
\]

The last term is HF that fills new channel volume without reacting.

**Lemma 3 (moment identity).** With \(M=\int_0^\delta xc\,dx\) and \(I=\int_0^\delta c\,dx\),

\[
Bt=\delta^2+A\delta+2\varepsilon\left(M-\beta\int_0^{\delta}I\,d\delta\right). \tag{7}
\]

In the last integral, \(I\) is taken as a function of the front position during the etch.

*Proof.* The upper limit of \(M\) moves, so

\[
\frac{dM}{dt}=\delta\delta's+\int_0^\delta xc_t\,dx .
\]

Insert (5) and integrate by parts, using

\[
\int_0^\delta xc_{xx}\,dx=\delta c_x(\delta)+1-s,\qquad
\int_0^\delta xc_x\,dx=\delta s-I .
\]

This gives

\[
\frac{dM}{dt}=\delta\delta's+D\delta c_x(\delta)+D(1-s)-\beta\delta'\delta s+\beta\delta'I .
\]

By (6), \(D\delta c_x(\delta)=-k\delta s-(1-\beta)\delta\delta's\). The terms in \(\delta\delta's\) have total coefficient \(1-(1-\beta)-\beta=0\), leaving

\[
D(1-s)=k\delta s+\frac{dM}{dt}-\beta\delta'I .
\]

Now replace \(s\) by \(\delta'/(\varepsilon k)\):

\[
D=\frac{D\delta'}{\varepsilon k}+\frac{\delta\delta'}{\varepsilon}+\frac{dM}{dt}-\beta\delta'I .
\]

Multiply by \(2\varepsilon\) and integrate from \(t=0\), where \(\delta=M=0\). The left side gives \(Bt\), and the first two terms on the right give \(A\delta\) and \(\delta^2\). ∎

*Proof of part (b).* First, \(0\le c\le1\). By the maximum principle for (5), a value outside this range would first appear at an end. The mouth has \(c=1\). A maximum above 1 at the front would need \(c_x\ge0\), but (6) gives \(c_x<0\) when \(s>0\). A first negative minimum there would need \(c_x\le0\), but for small negative \(s\) the right side of (6), \(ks[1+(1-\beta)\varepsilon s]\), is negative and \(c_x>0\). Hence \(0\le M\le\delta^2/2\). Also \(0\le I\le\delta\), so \(0\le\beta\int I\,d\delta\le\delta^2/2\). The bracket in (7) lies between \(-\delta^2/2\) and \(\delta^2/2\), which proves (2). ∎

**Corollary.** Let \(\delta_q\) be the length from (1) at the same time as the full-model length \(\delta\). Since \(Bt=\delta_q^2+A\delta_q\), the left side of (2) factors as \(|\delta_q-\delta|(\delta_q+\delta+A)\). Thus

\[
\frac{|\delta_q-\delta|}{\delta}\le\frac{\varepsilon\delta}{\delta_q+\delta+A}<\varepsilon .
\]

**Remark 3 (size and sign).** For still liquid, the linear profile \(c=1-(1-s)x/\delta\) gives to leading order

\[
M=\delta^2\left[\frac12-\frac{1-s}{3}\right]=\frac{\delta^2(1+2s)}6,
\]

so the correction in (7) is \(+\varepsilon\delta^2(1+2s)/3\). Stocking the channel with HF delays the front.

The diffusion limit \(k\to\infty\), \(s\to0\), gives a separate check. Put \(\delta=2\lambda\sqrt{Dt}\) and \(\eta=x/(2\sqrt{Dt})\). With \(c\) a function of \(\eta\), equation (5) becomes

\[
\frac{d^2c}{d\eta^2}=-2(\eta-\beta\lambda)\frac{dc}{d\eta}.
\]

The product \(ks=\delta'/\varepsilon\) stays finite, and (6) becomes \(-dc/d\eta=2\lambda/\varepsilon\) at \(\eta=\lambda\). For \(\beta=0\), \(dc/d\eta=-Ke^{-\eta^2}\). The drop of \(c\) from 1 to 0 fixes \(K=2/(\sqrt\pi\,\mathrm{erf}\,\lambda)\), and the front condition gives

\[
\sqrt\pi\,\lambda e^{\lambda^2}\mathrm{erf}\,\lambda=\varepsilon .
\]

For \(\beta=1\), \(dc/d\eta=-Ke^{-(\eta-\lambda)^2}\) with the same \(K\), and the exponential at the front is 1, so \(\sqrt\pi\,\lambda\,\mathrm{erf}\,\lambda=\varepsilon\). Since \(\sqrt\pi\,\lambda\,\mathrm{erf}\,\lambda=2\lambda^2(1-\lambda^2/3+\dots)\), the two conditions give

\[
2\lambda^2\approx\varepsilon\left(1-\frac\varepsilon3\right)\ (\beta=0),\qquad
2\lambda^2\approx\varepsilon\left(1+\frac\varepsilon6\right)\ (\beta=1).
\]

Because \(\delta^2=4\lambda^2Dt=(2\lambda^2/\varepsilon)Bt\), the brackets are the corrections to \(B\). Full inflow carries HF towards the front and reverses the sign.

## Worked example

Take the round model values \(D=2000\) µm²/s, \(k=10\) µm/s and \(C_b=5.0\) mol/L, with an oxide density of 2200 g/L and a molar mass of 60.08 g/mol. Then

\[
N=\frac{6\times2200}{60.08}=219.7\ \text{mol/L},\qquad
\varepsilon=\frac{5.0}{219.7}=0.02276,
\]

\[
A=\frac{2\times2000}{10}=400\ \text{µm},\qquad
B=2\times2000\times0.02276=91.03\ \text{µm}^2/\text{s},
\]

where \(B\) uses the unrounded \(\varepsilon\). The initial rate is \(\varepsilon k=0.2276\) µm/s, or 13.65 µm/min. For 400 µm, (1) gives

\[
t=\frac{400^2+400\times400}{91.03}=3515\ \text{s}=58.6\ \text{min}.
\]

| Length (µm) | Time (s) | \(C_s/C_b\) |
|---:|---:|---:|
| 20 | 92.3 | 0.909 |
| 100 | 549 | 0.667 |
| 200 | 1318 | 0.500 |
| 400 | 3515 | 0.333 |
| 800 | 10546 | 0.200 |

Doubling the length from 400 to 800 µm triples the time: a factor of two for the longer length, times \((A+800)/(A+400)=1.5\). If an 800 µm channel is instead open to the same bath at both ends, symmetry makes the fronts meet at 400 µm, and the time returns to 58.6 min.

At 1800 s the law gives 251.5 µm. The linear estimate is 409.6 µm and the parabolic one 404.8 µm. Their near agreement is no evidence that either is right: the two estimates cross at \(t=A^2/B\), about 1758 s, where both equal \(A\).

The full problem (5)–(6) was also solved numerically, by finite differences on a grid stretched with the channel and a stiff time integrator. The start was a 1 µm recess filled at bath strength, with the clock set to the law's time for 1 µm. At 1800 s the length was 250.5 µm for still liquid and 251.7 µm for full inflow. Over the tabulated times and 1800 s, the largest differences from (1), relative to the law's length, were 0.42 % and 0.17 %. The bound \(\varepsilon\) is 2.3 %, so it is safe but not sharp here.

Remark 3 accounts for the still-liquid figure. At 800 µm, \(s=0.2\), and the correction \(\varepsilon\delta^2(1+2s)/3\) is about 6800 µm². Division by \(d(\delta^2+A\delta)/d\delta=2\delta+A=2000\) µm gives a shortfall of 3.4 µm, or 0.42 %. With \(D\) and \(k\) fixed, a tenfold weaker bath and a tenfold longer time reduced the computed difference at this point from 0.421 % to 0.042 %, as proportionality to \(\varepsilon\) requires.

In the diffusion limit, numerical roots of the two similarity conditions give effective \(B\) values of 0.9925 and 1.0038 times the law's value, in line with \(-\varepsilon/3\) and \(+\varepsilon/6\).

The straight-line plot was tried on two still-liquid results, at 549 and 10546 s. It returned \(A=397\) µm and \(B=90.2\) µm²/s, both within 1 % of the inputs. The bias is of order \(\varepsilon\) and depends on the points used: the results at 92.3 and 549 s return both coefficients about 1.6 % low. The local exponent near \(\delta=A\) was 0.6665, against 2/3 from (4).

## Where the law fails

**Remark 4 (reaction order).** Suppose the surface rate is \(kC_bs^2\), so that the initial rate is unchanged. With \(r=k\delta/D\), equality of fluxes gives \(1-s=rs^2\). Put \(u=1/s\); then \(u^2-u-r=0\), and the reciprocal of the rate relative to its initial value is

\[
\frac1{s^2}=u^2=r+u=r+\frac{1+\sqrt{1+4r}}2 .
\]

For first order the corresponding quantity is \(1+r\), a straight line, and its integral is (1). The second-order curve is bent, so its integral is not linear-parabolic. At \(r=1\) the relative rate is 0.382 instead of 0.500, about 24 % lower. At large \(r\) both orders approach diffusion control, since \(r\) dominates each expression, but the second order does so slowly: its rate is still about 9 % below the first-order rate at \(r=100\). The time to reach \(r=2\), which is 400 µm in the example, is about 29 % longer than (1) gives.

**Remark 5 (real oxides and baths).** The chosen initial rate is far above that of dense thermal oxide in HF of this strength, which is well below 1 µm/min. Doped sacrificial oxides etch faster, though in a bath of this strength commonly still well below the chosen rate; the value here was chosen to make the two resistances equal at 200 µm and is not a measured rate for any particular oxide. For a real channel, \(k\) should be determined for the same oxide in the same bath, for example from the initial rate when supply outside the mouth is not limiting. If the initial rate were 0.1 µm/min with \(D\), \(C_b\) and \(N\) unchanged, \(k\) would be about 0.073 µm/s and \(A\) about 55 mm. A 400 µm channel would then take less than 1 % longer than the initial rate predicts, so whether diffusion matters depends on the oxide as much as on the length. Real HF solutions contain several fluoride species, and the apparent order can differ from one; Remark 4 shows the size of the effect for order two. In concentrated HF, near 29 mol/L, \(\varepsilon\) is about 0.13. The bound on the length error is then 13 %, and the leading still-liquid correction to \(B\) in the diffusion limit is about 4 %. Gas bubbles, product build-up or a change of channel section violate the assumptions directly, and (2) does not cover them.
